# Constant-Potential Adsorption Energy from Slab Energies at Several Electron Numbers: verification in Python

```python
# RESULT UNDER TEST
# Slab energies E(n), n = excess electrons, are fitted by a + b*n + k*n^2/2.
# The Legendre transform at electron chemical potential mu gives
#     Omega(mu) = a - (mu - b)^2 / (2k),
# and the constant-potential adsorption energy of a neutral molecule is
#     Omega_covered - Omega_clean - E_molecule.
# Units: eV, elementary charges, volts; mu = -(U + U_ABS), U against SHE.
# Capacitance C = 1/k in e/V per cell. E_molecule is the energy zero.
# The supplied energies come from a non-quadratic double-layer model, so
# direct minimisation of that model is an independent check of the fits.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_bvp
from scipy.optimize import brentq, minimize_scalar

U_ABS = 4.44            # V, absolute potential of SHE (convention)
TEMP = 298.15           # K
KT = sc.k * TEMP / sc.e
AREA = 0.90             # nm^2 per cell
EPS_R = 78.4            # water
SALT = 0.1              # mol/L, 1:1 salt
STEP = 0.3              # spacing of electron numbers
E_MOL = 0.0             # eV, energy zero of the solvated molecule
U_MAIN = -0.40          # V against SHE
UF_TO_E = 1e-6 * 1e-14 * AREA / sc.e   # uF/cm2 -> e/V per cell

# neutral energy (eV), neutral potential (V), compact layer (uF/cm2),
# cubic coefficient (eV)
CLEAN = (0.0, -0.04, 20.0, 0.15)
COVERED = (-1.00, -0.54, 12.0, 0.25)


def charge_scale(salt):
    """Gouy-Chapman charge density scale in C/m^2."""
    density = salt * 1000 * sc.N_A
    return np.sqrt(8 * EPS_R * sc.epsilon_0 * sc.k * TEMP * density)


def mu_model(n, slab, salt=SALT):
    _, u_neutral, cap, cubic = slab
    n_scale = charge_scale(salt) * AREA * 1e-18 / sc.e
    return (-(u_neutral + U_ABS) + n / (cap * UF_TO_E)
            + 0.5 * cubic * n**2 + 2 * KT * np.arcsinh(n / n_scale))


def energy_model(n, slab, salt=SALT):
    """Charging work, by quadrature of the chemical potential."""
    work = quad(mu_model, 0, n, args=(slab, salt),
                epsabs=1e-12, epsrel=1e-12)[0]
    return slab[0] + work


def minimise_grand(energy, mu):
    res = minimize_scalar(lambda n: energy(n) - mu * n,
                          bounds=(-1.5, 1.5), method="bounded",
                          options={"xatol": 1e-8})
    return res.fun


def omega_direct(mu, slab, salt=SALT):
    return minimise_grand(lambda n: energy_model(n, slab, salt), mu)


def n_direct(mu, slab):
    return brentq(lambda n: mu_model(n, slab) - mu, -3, 3, xtol=1e-13)


def mu_of(u):
    return -(u + U_ABS)


def ads_direct(u, salt=SALT):
    mu = mu_of(u)
    return (omega_direct(mu, COVERED, salt)
            - omega_direct(mu, CLEAN, salt) - E_MOL)


# --- diffuse-layer law against a numerical Poisson-Boltzmann solution ---
y_wall = 3.0
x_mesh = np.linspace(0, 12, 300)
pb = solve_bvp(lambda x, y: np.vstack((y[1], np.sinh(y[0]))),
               lambda ya, yb: np.array([ya[0] - y_wall, yb[0]]),
               x_mesh,
               np.vstack((y_wall * np.exp(-x_mesh),
                          -y_wall * np.exp(-x_mesh))),
               tol=1e-6, max_nodes=20000)
assert pb.success
kappa = np.sqrt(2 * SALT * 1000 * sc.N_A * sc.e**2
                / (EPS_R * sc.epsilon_0 * sc.k * TEMP))
sigma_pb = -EPS_R * sc.epsilon_0 * kappa * KT * pb.sol(0)[1]
sigma_law = charge_scale(SALT) * np.sinh(y_wall / 2)
assert abs(sigma_pb / sigma_law - 1) < 1e-4

# --- supplied data and quadratic fits ---
z = np.arange(-2, 3)
n_data = STEP * z
raw = [np.array([energy_model(n, s) for n in n_data])
       for s in (CLEAN, COVERED)]
data = [np.round(r, 3) for r in raw]


def fit(energies):
    b = np.sum(z * energies) / (10 * STEP)
    k = 2 * np.sum((z**2 - 2) * energies) / (14 * STEP**2)
    a = np.mean(energies) - k * STEP**2
    return a, b, k


def poly(n, p):
    return p[0] + p[1] * n + 0.5 * p[2] * n**2


def omega_fit(mu, p):
    return p[0] - (mu - p[1])**2 / (2 * p[2])


def n_fit(mu, p):
    return (mu - p[1]) / p[2]


fits = [fit(d) for d in data]
for d, p in zip(data, fits):
    ref = np.polyfit(n_data, d, 2)
    assert np.allclose([p[0], p[1], p[2] / 2], ref[::-1], atol=1e-10)
    assert p[2] > 0
caps = [1 / p[2] for p in fits]
pzc = [-p[1] - U_ABS for p in fits]


def ads_fit(u, params=fits):
    mu = mu_of(u)
    return omega_fit(mu, params[1]) - omega_fit(mu, params[0]) - E_MOL


# --- Legendre formula and expanded form against numerical minimisation ---
delta = pzc[1] - pzc[0]
base = fits[1][0] - fits[0][0] - E_MOL
potentials = [-0.40, -0.20, 0.00]
for u in potentials:
    numeric = (minimise_grand(lambda n: poly(n, fits[1]), mu_of(u))
               - minimise_grand(lambda n: poly(n, fits[0]), mu_of(u))
               - E_MOL)
    x = u - pzc[0]
    expanded = (base + caps[1] * delta * x - caps[1] * delta**2 / 2
                - (caps[1] - caps[0]) * x**2 / 2)
    assert abs(numeric - ads_fit(u)) < 1e-9
    assert abs(numeric - expanded) < 1e-9

# --- fit against the unfitted model; error bound of the transform ---
dense = np.linspace(-0.6, 0.6, 241)
worst = [max(abs(poly(n, p) - energy_model(n, s)) for n in dense)
         for p, s in zip(fits, (CLEAN, COVERED))]
for u in potentials + [-0.60]:
    mu = mu_of(u)
    for p, s, w in zip(fits, (CLEAN, COVERED), worst):
        assert abs(n_fit(mu, p)) <= 0.6 and abs(n_direct(mu, s)) <= 0.6
        # small allowance: the bound uses a finite grid of n
        assert abs(omega_fit(mu, p) - omega_direct(mu, s)) <= w + 1e-5
    assert abs(ads_fit(u) - ads_direct(u)) < 0.01

# --- slope equals electron transfer, in the unfitted model ---
du = 0.01
for u in potentials:
    slope = (ads_direct(u + du) - ads_direct(u - du)) / (2 * du)
    transfer = n_direct(mu_of(u), COVERED) - n_direct(mu_of(u), CLEAN)
    assert abs(slope - transfer) < 2e-3


# --- fixed charge against fixed potential, one covered patch among m ---
def fixed_charge(m, mu, n_funcs, e_funcs):
    n_clean = n_funcs[0](mu)

    def surplus(mu_new):
        return ((m - 1) * n_funcs[0](mu_new) + n_funcs[1](mu_new)
                - m * n_clean)
    mu_new = brentq(surplus, mu - 0.5, mu + 1.2, xtol=1e-13)
    return ((m - 1) * e_funcs[0](n_funcs[0](mu_new))
            + e_funcs[1](n_funcs[1](mu_new))
            - m * e_funcs[0](n_clean) - E_MOL)


mu_main = mu_of(U_MAIN)
n0, n1 = [n_fit(mu_main, p) for p in fits]
nf_fit = [lambda mu, p=p: n_fit(mu, p) for p in fits]
ef_fit = [lambda n, p=p: poly(n, p) for p in fits]
nf_mod = [lambda mu, s=s: n_direct(mu, s) for s in (CLEAN, COVERED)]
ef_mod = [lambda n, s=s: energy_model(n, s) for s in (CLEAN, COVERED)]
sizes = [1, 4, 16]
gaps, gaps_model = [], []
for m in sizes:
    gap = fixed_charge(m, mu_main, nf_fit, ef_fit) - ads_fit(U_MAIN)
    law = (n1 - n0)**2 / (2 * ((m - 1) * caps[0] + caps[1]))
    assert abs(gap - law) < 1e-8
    gap_mod = (fixed_charge(m, mu_main, nf_mod, ef_mod)
               - ads_direct(U_MAIN))
    # the model's local capacitance differs from the fitted mean
    assert abs(gap_mod / law - 1) < 0.15
    gaps.append(gap)
    gaps_model.append(gap_mod)

# --- data errors enter with the least-squares weights at the minimum ---
design = np.vander(n_data, 3, increasing=True)
weight_sum = 0.0
for d, p in zip(data, fits):
    n_star = n_fit(mu_main, p)
    weights = np.array([1, n_star, n_star**2]) @ np.linalg.pinv(design)
    for i in range(5):
        bump = np.zeros(5)
        bump[i] = 1e-4
        change = (omega_fit(mu_main, fit(d + bump))
                  - omega_fit(mu_main, fit(d - bump))) / 2e-4
        assert abs(change - weights[i]) < 1e-5
    weight_sum += np.sum(abs(weights))
round_bound = 0.0005 * weight_sum
ads_unrounded = ads_fit(U_MAIN, [fit(r) for r in raw])
# second-order terms of the rounding are below 1e-5 eV
assert abs(ads_unrounded - ads_fit(U_MAIN)) <= round_bound + 1e-5

# --- sizes of neglected effects ---
mass = 119 * sc.atomic_mass
wavelength = sc.h / np.sqrt(2 * np.pi * mass * sc.k * TEMP)
solute_density = 1e-3 * 1000 * sc.N_A
trans_loss = -KT * np.log(solute_density * wavelength**3)
water_count, water_each = 3, 0.1
ref_shift = max(abs(ads_fit(U_MAIN + s) - ads_fit(U_MAIN))
                for s in (-0.2, 0.2))
salt_shift = ads_direct(U_MAIN, 0.01) - ads_direct(U_MAIN)
u_hydrogen = -KT * np.log(10) * 7

# --- printed numbers ---
print(f"Cell area {AREA:.2f} nm2; salt {SALT} mol/L; T {TEMP} K")
print(f"Absolute SHE potential (convention): {U_ABS} V; kT {KT:.5f} eV")
print(f"Relative permittivity of water: {EPS_R}")
for name, s in (("clean", CLEAN), ("covered", COVERED)):
    print(f"Model {name}: E(0) {s[0]:.2f} eV, neutral at {s[1]:.2f} V,"
          f" compact {s[2]:.0f} uF/cm2, cubic {s[3]:.2f} eV")
print("Supplied energies: n (e), E_clean (eV), E_covered (eV)")
for n, e0, e1 in zip(n_data, *data):
    print(f"  {n:+.1f}  {e0:+.3f}  {e1:+.3f}")
for name, p, c, u0, d, w in zip(("clean", "covered"), fits, caps, pzc,
                                data, worst):
    print(f"Fit {name}: a {p[0]:.5f} eV, b {p[1]:.5f} eV, k {p[2]:.5f} eV")
    print(f"  C {c:.4f} e/V = {c / UF_TO_E:.2f} uF/cm2;"
          f" neutral potential {u0:.4f} V")
    res = np.max(abs(poly(n_data, p) - d))
    print(f"  largest residual at data {1000 * res:.2f} meV;"
          f" over whole range {1000 * w:.2f} meV")
print("U (V), n_clean (e), n_covered (e), dOmega fit (eV), direct (eV)")
for u in potentials:
    q0, q1 = [n_fit(mu_of(u), p) for p in fits]
    print(f"  {u:+.2f}  {q0:+.4f}  {q1:+.4f}  {ads_fit(u):+.4f}"
          f"  {ads_direct(u):+.4f}")
print(f"At U = {U_MAIN:.2f} V: mu = {mu_main:.2f} eV")
print(f"  Omega clean {omega_fit(mu_main, fits[0]):.4f} eV,"
      f" covered {omega_fit(mu_main, fits[1]):.4f} eV")
to_kj = sc.e * sc.N_A / 1000
print(f"  adsorption energy {ads_fit(U_MAIN):.4f} eV"
      f" = {ads_fit(U_MAIN) * to_kj:.1f} kJ/mol")
print(f"  electron transfer n_covered - n_clean = {n1 - n0:.4f} e")
print(f"  neutral-slab value from table {data[1][2] - data[0][2]:.3f} eV")
print(f"  fixed-charge value, one patch {ads_fit(U_MAIN) + gaps[0]:.4f} eV")
print("Patches m, fixed-charge minus fixed-potential: fit, model (eV)")
for m, g, gm in zip(sizes, gaps, gaps_model):
    print(f"  {m:2d}  {g:.4f}  {gm:.4f}")
print(f"Rounding of table: at most {1000 * round_bound:.2f} meV")
print("Neglected or uncertain effects at the main potential:")
print(f"  translation lost, 119 u at 1 mmol/L: {trans_loss:+.3f} eV")
print(f"  water displaced, {water_count} x {water_each} eV (assumed):"
      f" {water_count * water_each:.2f} eV")
print(f"  0.2 V uncertainty of SHE reference: up to {ref_shift:.3f} eV")
print(f"  salt 0.1 -> 0.01 mol/L: {1000 * salt_shift:+.1f} meV")
print(f"  hydrogen equilibrium potential at pH 7: {u_hydrogen:.3f} V")
print("ALL CHECKS PASSED")
```

Output:

```
Cell area 0.90 nm2; salt 0.1 mol/L; T 298.15 K
Absolute SHE potential (convention): 4.44 V; kT 0.02569 eV
Relative permittivity of water: 78.4
Model clean: E(0) 0.00 eV, neutral at -0.04 V, compact 20 uF/cm2, cubic 0.15 eV
Model covered: E(0) -1.00 eV, neutral at -0.54 V, compact 12 uF/cm2, cubic 0.25 eV
Supplied energies: n (e), E_clean (eV), E_covered (eV)
  -0.6  +2.828  +1.631
  -0.3  +1.369  +0.245
  +0.0  +0.000  -1.000
  +0.3  -1.269  -2.092
  +0.6  -2.441  -3.031
Fit clean: a 0.00111 eV, b -4.39200 eV, k 1.06984 eV
  C 0.9347 e/V = 16.64 uF/cm2; neutral potential -0.0480 V
  largest residual at data 2.14 meV; over whole range 2.61 meV
Fit covered: a -0.99897 eV, b -3.88700 eV, k 1.66190 eV
  C 0.6017 e/V = 10.71 uF/cm2; neutral potential -0.5530 V
  largest residual at data 3.09 meV; over whole range 3.80 meV
U (V), n_clean (e), n_covered (e), dOmega fit (eV), direct (eV)
  -0.40  +0.3290  -0.0921  -0.9492  -0.9479
  -0.20  +0.1421  -0.2124  -1.0268  -1.0228
  +0.00  -0.0449  -0.3328  -1.0910  -1.0865
At U = -0.40 V: mu = -4.04 eV
  Omega clean -0.0568 eV, covered -1.0060 eV
  adsorption energy -0.9492 eV = -91.6 kJ/mol
  electron transfer n_covered - n_clean = -0.4211 e
  neutral-slab value from table -1.000 eV
  fixed-charge value, one patch -0.8019 eV
Patches m, fixed-charge minus fixed-potential: fit, model (eV)
   1  0.1473  0.1422
   4  0.0260  0.0243
  16  0.0061  0.0057
Rounding of table: at most 1.28 meV
Neglected or uncertain effects at the main potential:
  translation lost, 119 u at 1 mmol/L: +0.551 eV
  water displaced, 3 x 0.1 eV (assumed): 0.30 eV
  0.2 V uncertainty of SHE reference: up to 0.091 eV
  salt 0.1 -> 0.01 mol/L: -10.7 meV
  hydrogen equilibrium potential at pH 7: -0.414 V
ALL CHECKS PASSED
```
